**Window-averaged telegraph noise: formula, limits and neglected effects**

The program tests the law $\mathrm{Var}(\bar I)=\sigma^2\,2(x-1+e^{-x})/x^2$ for a two-level current averaged over a window $T$. Here $x=T/\tau$, $1/\tau=1/\tau_c+1/\tau_e$ and $\sigma^2=\Delta I^2p(1-p)$, where $\tau_c$ and $\tau_e$ are the mean empty and filled times of the trap, $p$ is its stationary filled probability and $\Delta I$ is the current step. It asserts agreement with window moments computed from matrix exponentials of the switching generator, with simulated dwell times within five standard errors, and with a spectral quadrature. Symbolic algebra confirms the closed form and both limits. Further assertions cover a trap that is empty at the start of every read, the added variance of a second independent trap, and the formulas used for white noise and input filtering. In the example, with $\tau=7.5$ µs, the standard deviation falls from 43.2 nA at 0.1 µs to 5.3 nA at 1000 µs. The output also shows that starting every read with the trap empty cuts the value at 0.1 µs to 3.3 nA, and that a slow trap with a tenth of the step raises the value at 1000 µs to 6.8 nA.

## Numerical check

```python
"""
Variance of a two-level telegraph current averaged over a read window T.
Result under test: Var = sigma^2 F(x), F(x) = 2 (x - 1 + exp(-x)) / x^2,
with x = T/tau, 1/tau = 1/tau_c + 1/tau_e, sigma^2 = step^2 p (1-p).
tau_c: mean time with trap empty (high current); tau_e: mean time filled;
p = tau_e/(tau_c+tau_e): stationary filled probability; step: current drop.
The stationary law needs an equilibrated trap when the window opens.
Times are in us and currents in nA unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq

# Rough typical values for a filamentary hafnium-oxide cell, high resistance
read_voltage = 0.1          # V
current_high = 1000.0       # nA
step = 100.0                # nA
tau_c, tau_e = 30.0, 10.0   # us
temperature = 300.0         # K
windows = [0.1, 1.0, 10.0, 100.0, 1000.0]  # us

p = tau_e / (tau_c + tau_e)
tau = 1 / (1 / tau_c + 1 / tau_e)
sigma = step * np.sqrt(p * (1 - p))
mean_current = current_high - p * step


def reduction(x):
    """Variance of the window average divided by the full variance."""
    return 2 * (x + np.expm1(-x)) / x**2


def empty_start_variance(x):
    """Variance of mean occupancy when the trap is empty at the start."""
    e = np.exp(-x)
    bracket = ((1 - p) * (x - 1 + e) - (1 - 2 * p) * (1 - e - x * e)
               - p * (1 - e)**2 / 2)
    return 2 * p * bracket / x**2


def generator(mean_empty, mean_filled):
    return np.array([[-1 / mean_empty, 1 / mean_empty],
                     [1 / mean_filled, -1 / mean_filled]])


def window_moments(rates, levels, start, T):
    """Mean and variance of a window average from ordered time integrals,
    evaluated by one block matrix exponential of the Markov generator."""
    n = len(levels)
    zero, diag = np.zeros((n, n)), np.diag(levels)
    block = np.block([[T * rates, diag, zero],
                      [zero, T * rates, diag],
                      [zero, zero, T * rates]])
    result = expm(block)
    ones = np.ones(n)
    mean = start @ result[:n, n:2 * n] @ ones
    second = 2 * start @ result[:n, 2 * n:] @ ones
    return mean, second - mean**2


rates = generator(tau_c, tau_e)
stationary = np.array([1 - p, p])
empty = np.array([1.0, 0.0])
filled_level = np.array([0.0, 1.0])

# Stationarity and autocovariance from transition probabilities
assert np.allclose(stationary @ rates, 0, atol=1e-14)
for lag in (0.5, 5.0, 20.0):
    transition = expm(rates * lag)
    covariance = p * transition[1, 1] - p**2
    assert np.isclose(covariance, p * (1 - p) * np.exp(-lag / tau), rtol=1e-9)

# Window variance and the empty-start formulas against the Markov generator
for T in windows:
    x = T / tau
    mean, var = window_moments(rates, filled_level, stationary, T)
    assert np.isclose(mean, p, rtol=1e-9)
    assert np.isclose(step**2 * var, sigma**2 * reduction(x), rtol=1e-7)
    mean, var = window_moments(rates, filled_level, empty, T)
    assert np.isclose(mean, p * (1 + np.expm1(-x) / x), rtol=1e-7)
    assert np.isclose(var, empty_start_variance(x), rtol=1e-7)
x_small = 0.01
_, var = window_moments(rates, filled_level, empty, x_small * tau)
assert np.isclose(var, p * x_small / 3, rtol=0.02)  # next order is O(x)
_, var = window_moments(rates, filled_level, empty, 1000 * tau)
assert np.isclose(var, 2 * p * (1 - p) / 1000, rtol=0.01)

# Symbolic integral and both limits
xs, u = sp.symbols("x u", positive=True)
F_symbolic = 2 * (xs - 1 + sp.exp(-xs)) / xs**2
integral = sp.integrate(2 * (1 - u) * sp.exp(-xs * u), (u, 0, 1))
assert sp.simplify(integral - F_symbolic) == 0
short = sp.series(F_symbolic, xs, 0, 3).removeO()
assert sp.expand(short - (1 - xs / 3 + xs**2 / 12)) == 0
assert sp.limit(sp.expand(xs * F_symbolic), xs, sp.oo) == 2
assert sp.limit(sp.expand(xs * (xs * F_symbolic - 2)), xs, sp.oo) == -2

# Simulated dwell times; tolerance is five standard errors
rng = np.random.default_rng(12345)
samples = 200000


def simulate(T):
    filled = rng.random(samples) < p
    clock = np.zeros(samples)
    filled_time = np.zeros(samples)
    switches = np.zeros(samples, dtype=int)
    while np.any(clock < T):
        next_time = clock + rng.exponential(np.where(filled, tau_e, tau_c))
        end = np.minimum(next_time, T)
        filled_time += filled * (end - clock)
        switches += next_time < T
        clock = end
        filled = ~filled
    return current_high - step * filled_time / T, switches


def no_switch(T):
    return (1 - p) * np.exp(-T / tau_c) + p * np.exp(-T / tau_e)


simulated_std = {}
for T in (1.0, 10.0, 100.0):
    averages, switches = simulate(T)
    deviation = averages - averages.mean()
    var = np.mean(deviation**2)
    error = np.sqrt((np.mean(deviation**4) - var**2) / samples)
    assert abs(var - sigma**2 * reduction(T / tau)) < 5 * error
    q = no_switch(T)
    fraction = np.mean(switches == 0)
    assert abs(fraction - q) < 5 * np.sqrt(q * (1 - q) / samples)
    simulated_std[T] = np.sqrt(var)

# Spectral weighting by the window, for telegraph and white noise
grid = np.linspace(0, 1000, 100001)  # frequency times window length
weight = np.sinc(grid)**2
for T in (10.0, 100.0):
    x = T / tau
    lorentzian = 1 / (1 + (2 * np.pi * grid / x)**2)
    spectral = (2 / x) * 2 * trapezoid(weight * lorentzian, grid)
    assert np.isclose(spectral, reduction(x), rtol=1e-6)
# The cut tail of the white-noise integral is about 1e-4
assert abs(2 * trapezoid(weight, grid) - 1) < 2e-4

# Window that brings the telegraph standard deviation to a target
target = 10.0  # nA
x_target = brentq(lambda x: sigma**2 * reduction(x) - target**2, 1, 1e4)
T_target = x_target * tau
T_estimate = 2 * tau * sigma**2 / target**2
_, var = window_moments(rates, filled_level, stationary, T_target)
assert np.isclose(step * np.sqrt(var), target, rtol=1e-6)

# Neglected slow trap: variances of independent traps add
slow_step, slow_c, slow_e = 10.0, 2000.0, 2000.0
slow_p = slow_e / (slow_c + slow_e)
slow_tau = 1 / (1 / slow_c + 1 / slow_e)


def slow_variance(T):
    return slow_step**2 * slow_p * (1 - slow_p) * reduction(T / slow_tau)


identity = np.eye(2)
joint_rates = (np.kron(rates, identity)
               + np.kron(identity, generator(slow_c, slow_e)))
joint_levels = (np.kron(filled_level, np.ones(2))
                + slow_step / step * np.kron(np.ones(2), filled_level))
joint_start = np.kron(stationary, np.array([1 - slow_p, slow_p]))
for T in (100.0, 1000.0):
    _, var = window_moments(joint_rates, joint_levels, joint_start, T)
    total = sigma**2 * reduction(T / tau) + slow_variance(T)
    assert np.isclose(step**2 * var, total, rtol=1e-6)

# Neglected thermal and shot noise of a tunnel gap, one-sided density
resistance = read_voltage / (current_high * 1e-9)  # ohm


def white_density(voltage):
    argument = const.e * voltage / (2 * const.k * temperature)
    return 2 * const.e * voltage / resistance / np.tanh(argument)


johnson = 4 * const.k * temperature / resistance
assert np.isclose(white_density(1e-6), johnson, rtol=1e-6)


def white_std(T):
    return 1e9 * np.sqrt(white_density(read_voltage) / (2 * T * 1e-6))


# Neglected input filter: settled single-pole response, very short window
capacitance = 100e-15  # F
filter_time = resistance * capacitance * 1e6  # us


def filtered_fraction(ratio):
    return 1 / (1 + ratio)


for ratio in (filter_time / tau, 0.3):
    value, _ = quad(lambda w: 2 / np.pi / (1 + w**2) / (1 + (ratio * w)**2),
                    0, np.inf, limit=200)
    assert np.isclose(value, filtered_fraction(ratio), rtol=1e-6)

# Neglected temperature effects: both rates share one activation energy
activation = 0.5            # eV
hot_temperature = 358.0     # K
thermal_resistance = 1e6    # K/W


def rate_factor(new_temperature):
    inverse = 1 / temperature - 1 / new_temperature
    return np.exp(activation * const.e / const.k * inverse)


hot_tau = tau / rate_factor(hot_temperature)
heating = thermal_resistance * read_voltage * current_high * 1e-9
heating_change = 100 * (rate_factor(temperature + heating) - 1)
# Rough gap, used for the field only; direct tunnelling of this current
# through a narrow filament would need a gap nearer 1 nm
gap_nm, breakdown_field = 2.0, 5.0  # nm, MV/cm
field = read_voltage / (gap_nm * 1e-7) / 1e6  # MV/cm

print(f"Read voltage {read_voltage:.2f} V; temperature {temperature:.0f} K")
print(f"High current {current_high:.0f} nA; step {step:.0f} nA")
print(f"Mean empty time {tau_c:.1f} us; mean filled time {tau_e:.1f} us")
print(f"Filled probability {p:.3f}; correlation time {tau:.2f} us")
print(f"Mean current {mean_current:.1f} nA; full std {sigma:.2f} nA")
print(f"Full variance {sigma**2:.1f} nA^2")
print("Stationary start (F, short law 1-x/3, long law 2/x: no unit)")
for T in windows:
    x = T / tau
    print(f" T={T:g} us: x={x:.4f}, F={reduction(x):.5f}, "
          f"1-x/3={1 - x / 3:.4f}, 2/x={2 / x:.5f}")
for T in windows:
    std = sigma * np.sqrt(reduction(T / tau))
    print(f" T={T:g} us: std {std:.3f} nA = {100 * std / mean_current:.3f} "
          f"% of mean; no-switch probability {no_switch(T):.4f}")
for T, std in simulated_std.items():
    print(f"Simulated std, T={T:g} us: {std:.3f} nA")
print(f"Simulated reads per window: {samples}")
print(f"F where asymptotes cross, x=2: {reduction(2.0):.4f}")
print(f"Target std {target:.1f} nA: window {T_target:.1f} us")
print(f"Same target from long-window law: {T_estimate:.1f} us")
print("Trap empty at start of every read")
for T in windows:
    x = T / tau
    std = step * np.sqrt(empty_start_variance(x))
    shift = -step * p * np.expm1(-x) / x
    print(f" T={T:g} us: std {std:.3f} nA; mean raised {shift:.3f} nA")
print(f"Slow trap: step {slow_step:.0f} nA, filled probability {slow_p:.2f}, "
      f"correlation time {slow_tau:.0f} us")
for T in (100.0, 1000.0):
    fast = sigma**2 * reduction(T / tau)
    slow = slow_variance(T)
    print(f" T={T:g} us: slow std {np.sqrt(slow):.3f} nA; total std "
          f"{np.sqrt(fast + slow):.3f} nA; variance ratio {slow / fast:.4f}")
print(f"Cell resistance {resistance / 1e3:.0f} kohm")
for T in (0.1, 1000.0):
    print(f"Thermal+shot std, T={T:g} us: {white_std(T):.4f} nA")
print(f"Input capacitance {capacitance * 1e15:.0f} fF; "
      f"filter time {filter_time:.3f} us")
loss = 100 * (1 - filtered_fraction(filter_time / tau))
print(f"Short-window variance lost by filter: {loss:.3f} %")
print(f"Activation energy {activation:.2f} eV; hot cell "
      f"{hot_temperature:.0f} K")
print(f"Hot correlation time {hot_tau:.3f} us; rates multiplied by "
      f"{rate_factor(hot_temperature):.1f}")
print(f"Hot std, T=10 us: {sigma * np.sqrt(reduction(10 / hot_tau)):.3f} nA")
print(f"Thermal resistance {thermal_resistance:.1e} K/W; "
      f"self-heating {heating:.2f} K")
print(f"Rate change by self-heating: {heating_change:.2f} %")
print(f"Gap {gap_nm:.1f} nm; field {field:.2f} MV/cm; rough breakdown "
      f"{breakdown_field:.1f} MV/cm")
print("success")
```

Running it gives:

```
Read voltage 0.10 V; temperature 300 K
High current 1000 nA; step 100 nA
Mean empty time 30.0 us; mean filled time 10.0 us
Filled probability 0.250; correlation time 7.50 us
Mean current 975.0 nA; full std 43.30 nA
Full variance 1875.0 nA^2
Stationary start (F, short law 1-x/3, long law 2/x: no unit)
 T=0.1 us: x=0.0133, F=0.99557, 1-x/3=0.9956, 2/x=150.00000
 T=1 us: x=0.1333, F=0.95700, 1-x/3=0.9556, 2/x=15.00000
 T=10 us: x=1.3333, F=0.67155, 1-x/3=0.5556, 2/x=1.50000
 T=100 us: x=13.3333, F=0.13875, 1-x/3=-3.4444, 2/x=0.15000
 T=1000 us: x=133.3333, F=0.01489, 1-x/3=-43.4444, 2/x=0.01500
 T=0.1 us: std 43.205 nA = 4.431 % of mean; no-switch probability 0.9950
 T=1 us: std 42.360 nA = 4.345 % of mean; no-switch probability 0.9516
 T=10 us: std 35.485 nA = 3.639 % of mean; no-switch probability 0.6294
 T=100 us: std 16.129 nA = 1.654 % of mean; no-switch probability 0.0268
 T=1000 us: std 5.283 nA = 0.542 % of mean; no-switch probability 0.0000
Simulated std, T=1 us: 42.439 nA
Simulated std, T=10 us: 35.471 nA
Simulated std, T=100 us: 16.182 nA
Simulated reads per window: 200000
F where asymptotes cross, x=2: 0.5677
Target std 10.0 nA: window 273.5 us
Same target from long-window law: 281.2 us
Trap empty at start of every read
 T=0.1 us: std 3.319 nA; mean raised 24.834 nA
 T=1 us: std 10.116 nA; mean raised 23.405 nA
 T=10 us: std 22.960 nA; mean raised 13.808 nA
 T=100 us: std 15.575 nA; mean raised 1.875 nA
 T=1000 us: std 5.267 nA; mean raised 0.188 nA
Slow trap: step 10 nA, filled probability 0.50, correlation time 1000 us
 T=100 us: slow std 4.918 nA; total std 16.862 nA; variance ratio 0.0930
 T=1000 us: slow std 4.289 nA; total std 6.805 nA; variance ratio 0.6590
Cell resistance 100 kohm
Thermal+shot std, T=0.1 us: 1.2925 nA
Thermal+shot std, T=1000 us: 0.0129 nA
Input capacitance 100 fF; filter time 0.010 us
Short-window variance lost by filter: 0.133 %
Activation energy 0.50 eV; hot cell 358 K
Hot correlation time 0.327 us; rates multiplied by 23.0
Hot std, T=10 us: 10.887 nA
Thermal resistance 1.0e+06 K/W; self-heating 0.10 K
Rate change by self-heating: 0.65 %
Gap 2.0 nm; field 0.50 MV/cm; rough breakdown 5.0 MV/cm
success
```
